**Q:** A metal cannot host a bound exciton. Its mobile electrons screen the attraction between electron and hole, and there is no gap for a bound level to sit in. A metallic carbon nanotube should be no exception.

**A:** Those are two separate objections: that the attraction is too weak, and that a bound pair would fall apart into the metal's continuum. Let me fix a model in which both can be tested.

Take an isolated armchair tube of radius $R$, in atomic units. Near each of its two Dirac points the electrons obey

$$H_m(k)=v\left(k\,\sigma_z+\frac mR\,\sigma_x\right),\qquad E=\pm v\sqrt{k^2+m^2/R^2},$$

where $k$ is the wavenumber along the axis and the integer $m$ labels angular momentum. The $m=0$ bands are linear and cross at the Fermi level: they make the tube a metal. The $m=\pm1$ bands have edges at $\pm\Delta$, with $\Delta=v/R$. The exciton in question is built from these massive bands, so its binding is measured from $2\Delta$, not from zero. I take the bands as quasiparticle bands and the screening as static, in the random-phase approximation (RPA).

**Q:** Then start with the screening. Why does it not remove the attraction?

**A:** Because the metal has a finite density of states. Let a static potential energy $\phi\,e^{iqz}$ change the electron density by $\Pi(q)\phi\,e^{iqz}$. Right movers have $E=vk$, are filled for $k<0$, and share one spinor, so their overlaps are 1. For $q>0$ the occupations of $k$ and $k+q$ differ only for $-q<k<0$, where the energy difference is $-vq$. One right-moving branch therefore gives

$$\int\frac{dk}{2\pi}\,\frac{f_k-f_{k+q}}{E_k-E_{k+q}}=\frac{q}{2\pi}\,\frac{1}{-vq}=-\frac1{2\pi v}.$$

A left-moving branch gives the same, and left and right spinors are orthogonal, so there is no cross term. Two spins, two valleys and two directions make eight branches:

$$\Pi=-D,\qquad D=\frac{4}{\pi v}.$$

**Q:** The massive bands screen as well.

**A:** Not at long wavelength. Write $p=|m|/R$, and let $\theta$ be the angle of the vector $(k,m/R)$. The conduction and valence spinors are

$$c=\begin{pmatrix}\cos\frac\theta2\\ \sin\frac\theta2\end{pmatrix},\qquad
b=\begin{pmatrix}-\sin\frac\theta2\\ \cos\frac\theta2\end{pmatrix}.$$

The squared overlap between $b$ at $k$ and $c$ at $k+q$ is $\sin^2[(\theta_{k+q}-\theta_k)/2]$. For small $q$ it is $q^2p^2/[4(k^2+p^2)^2]$, because $|d\theta/dk|=p/(k^2+p^2)$. With a factor 4 for spin and valley, a factor 2 for the two orders of the transition, and energy denominator $2v\sqrt{k^2+p^2}$,

$$\Pi_m\simeq-\frac{q^2p^2}{2\pi v}\int_{-\infty}^{\infty}\frac{dk}{(k^2+p^2)^{5/2}}
=-\frac{2q^2}{3\pi v\,p^2},$$

since the integral is $4/(3p^4)$. This vanishes as $q\to0$, and the sum over $m$ converges as $\sum 1/m^2$.

Now the bare interaction. Smear each charge around the cylinder and let $\varepsilon$ be a uniform dielectric constant of the surroundings. The transverse Fourier transform of a ring is $J_0(tR)$, so Poisson's equation gives

$$u(q)=\frac1\varepsilon\int\frac{d^2t}{(2\pi)^2}\frac{4\pi J_0^2(tR)}{t^2+q^2}
=\frac2\varepsilon\int_0^\infty\frac{t\,J_0^2(tR)}{t^2+q^2}\,dt
=\frac2\varepsilon I_0(qR)K_0(qR).$$

The last form also follows from matching $I_0(qr)$ inside to $K_0(qr)$ outside the cylinder. In the RPA the total potential is $W=u+u\Pi W$. Keeping the linear bands,

$$W(q)=\frac{u(q)}{1+D\,u(q)}.$$

As $q\to0$, $u$ grows like $(2/\varepsilon)\ln(1/qR)$, so

$$\int_{-\infty}^{\infty}W(z)\,dz=W(q=0)=\frac1D=\frac{\pi v}{4}.$$

The massive bands do not change this limit, because $q^2\ln q\to0$. The integrated attraction is finite, and neither the charge strength nor $\varepsilon$ appears in it.

**Q:** A finite integral could hide a repulsive region. Metals are known for oscillating screened potentials.

**A:** With linear-band screening there is none here. For $z>0$, $W(z)=\frac1\pi\,\mathrm{Re}\int_0^\infty e^{iqz}W(q)\,dq$. I turn the path to $q=i\kappa$. Inside the first quadrant $q^2$ has a positive imaginary part, so every term of the $t$ integral gives $u$ a negative imaginary part. Hence $1+Du$ cannot vanish there. The large arc drops out because $W\to0$ and $e^{iqz}$ decays; the small one drops out because $W(0)$ is finite.

On the imaginary axis, $1/(t^2-\kappa^2+i0)$ has imaginary part $-\pi\delta(t^2-\kappa^2)$, which gives $\mathrm{Im}\,u(i\kappa)=-\pi J_0^2(\kappa R)/\varepsilon$. Where $J_0$ vanishes, so does $u$, since $I_0(i\kappa R)=J_0(\kappa R)$; there is no pole there either. With $\mathrm{Im}\,W=\mathrm{Im}\,u/|1+Du|^2$,

$$W(z)=-\frac1\pi\int_0^\infty e^{-\kappa|z|}\,\mathrm{Im}\,W(i\kappa)\,d\kappa
=\frac1\varepsilon\int_0^\infty\frac{e^{-\kappa|z|}J_0^2(\kappa R)}{|1+D\,u(i\kappa)|^2}\,d\kappa>0.$$

Electron and hole feel $-W$, which is attractive at every separation.

**Q:** So it is a short-range attraction.

**A:** It is integrable, which is what we need, but its tail is not exponential. At large $|z|$ small $\kappa$ dominates. There $u(i\kappa)\simeq(2/\varepsilon)[\ln(2/\kappa R)-\gamma]$, with $\gamma$ Euler's constant, apart from a bounded imaginary part. The mean of $\ln\kappa$ with weight $e^{-\kappa|z|}$ is $-\ln|z|-\gamma$, so to leading logarithmic accuracy

$$W(z)\simeq\frac{1}{\varepsilon|z|\,[1+(2D/\varepsilon)\ln(2|z|/R)]^2}.$$

This falls as $1/(|z|\ln^2|z|)$. For $R=7$ angstrom, $v=6$ eV angstrom (in units with $\hbar=1$) and $\varepsilon=1$, the integral above exceeds this law by 1.7% at $|z|=10^4R$. About 95% of the integrated attraction lies within $10R=70$ angstrom.

**Q:** I grant the attraction. Then binding is automatic: in one dimension any attraction binds.

**A:** Not any. Take $-d^2/dx^2+V$ with $V=-0.2$ for $|x|<1$, $V=+0.4$ for $1<|x|<2$, and zero beyond. There is an attractive region, but the integral of $V$ is $2(-0.2+0.4)=+0.4$. Cut the line at $|x|=2$ and leave the ends free; this can only lower the energy. The outer pieces have no negative energies, and the lowest energy of the inner piece is computed to be $+0.070$. There is no bound state. Lower the shoulders to $0.1$ and the integral becomes $-0.2$; now there is a level at $-0.013$.

The kinetic energy matters too. The argument I shall use needs a pair energy with a parabolic minimum. The massive bands have one:

$$2v\sqrt{k^2+1/R^2}=2\Delta\sqrt{1+(kR)^2}\simeq2\Delta+\Delta(kR)^2.$$

The linear bands do not, so I draw no conclusion about pairs formed within them.

**Q:** Then show binding for the massive pair.

**A:** Put $x=z/R$ and $w(x)=W(Rx)/\Delta$. The relative motion, measured from $2\Delta$, is governed by

$$\frac{H}{\Delta}=-\frac{d^2}{dx^2}-w(x),\qquad
\int w\,dx=\frac{1}{R\Delta}\,\frac{\pi v}{4}=\frac\pi4,$$

because $R\Delta=v$. Try $\psi=\sqrt\lambda\,e^{-\lambda|x|}$, which is normalized. Its kinetic energy is $\int|\psi'|^2dx=\lambda^2$, so

$$\frac{\langle H\rangle}{\Delta}=\lambda^2-\lambda\int w(x)\,e^{-2\lambda|x|}\,dx.$$

As $\lambda\to0$ the integral tends to $\pi/4$. The negative term is then linear in $\lambda$ and beats the quadratic one. The continuum of this relative motion starts at zero, since $w\to0$ at large distance, so a negative expectation value proves that a bound state exists.

**Q:** How deep can it be?

**A:** There is a ceiling. For a normalized real $\psi$ that vanishes at infinity,

$$\psi^2(x)=2\int_{-\infty}^x\psi\psi'\,dy=-2\int_x^\infty\psi\psi'\,dy.$$

Adding the two forms gives $2\psi^2(x)\le2\int|\psi\psi'|\,dy\le2s$, where $s=(\int\psi'^2dy)^{1/2}$ by the Cauchy-Schwarz inequality. Since $w$ is positive, $\int w\psi^2dx\le(\pi/4)s$, and

$$\frac{\langle H\rangle}{\Delta}\ge s^2-\frac\pi4s\ge-\frac{\pi^2}{64}.$$

The binding energy $E_b$ in this effective-mass model therefore obeys

$$0<E_b\le\frac{\pi^2}{64}\,\Delta.$$

**Q:** Put numbers in.

**A:** I keep the round parameters $R=7$ angstrom and $v=6$ eV angstrom. Then $\Delta=6/7=0.857$ eV, the massive pair threshold is $2\Delta=1.714$ eV, and the integrated attraction is $\pi\times6/4=4.71$ eV angstrom. The ceiling is $0.1542\times0.857=0.132$ eV.

For $\varepsilon=1$ the best exponential trial state guarantees at least 0.078 eV of binding, with a decay length $R/\lambda$ of about 27 angstrom. Numerical solution of the same equation gives $E_b=0.081$ eV. With $kR\approx7/27$, the next term in the pair energy is about $(kR)^2/4\approx2\%$ of the parabolic term, so the expansion is reasonable for typical $k$.

**Q:** If $\varepsilon$ drops out of the integrated attraction, does it drop out of the binding?

**A:** No. The computed binding is 0.064 eV for $\varepsilon=2$ and 0.047 eV for $\varepsilon=4$. The reason is in

$$\frac{W(q)}{W(0)}=\frac{D\,u(q)}{1+D\,u(q)}.$$

A state of finite size samples nonzero $q$, where a larger $\varepsilon$ makes $u$, and with it this ratio, smaller. The same total attraction is spread over larger distances.

**Q:** My second objection stands. An exciton near 1.7 eV lies inside the continuum of the linear bands, which starts at zero energy. Why does it not decay at once? Angular momentum, I suppose?

**A:** Angular momentum is not enough. Light polarized along the axis creates an electron and a hole in subbands of the same $m$, so the pair carries zero total angular momentum. This excludes decay into a pair with one particle in $m=0$ and the other in $m=\pm1$. But an electron and a hole that are both in $m=0$ also carry zero in total, and rotation allows that channel.

What closes it is a mirror plane containing the axis. It reverses $m$, and in the Dirac model it acts on the spinors with $\sigma_z$:

$$\sigma_zH_m(k)\sigma_z=H_{-m}(k).$$

On the spinors, $\sigma_zc(\theta)=c(-\theta)$ and $\sigma_zb(\theta)=-b(-\theta)$. A pair state therefore transforms as $|m,k\rangle\to-|-m,k\rangle$. Every $m=0$ pair with electron and hole at the same $k$ goes into minus itself: it is odd, because the two particles sit on opposite branches. The coupling to light along the axis is proportional to $\partial H_m/\partial k=v\sigma_z$, which the mirror leaves unchanged, so light creates even pairs. The Coulomb interaction also respects the mirror and cannot turn an even pair into an odd one.

**Q:** I would like to see the cancellation in the equation for the exciton.

**A:** Let $A_m(k)$ be the pair amplitude and $\Omega$ the exciton energy. The Bethe-Salpeter equation with the static direct interaction is

$$2E_m(k)A_m(k)-\sum_{m'}\int\frac{dk'}{2\pi}\,W_{m-m'}(k-k')\,F\,A_{m'}(k')=\Omega A_m(k),$$

where $E_m$ is the positive band energy and $W_l$ the interaction that transfers angular momentum $l$. The factor $F$ is the electron overlap times the hole overlap. Each equals $\cos[(\theta-\theta')/2]$, so

$$F=\cos^2\frac{\theta-\theta'}2=\frac{1+\cos(\theta-\theta')}2.$$

The exchange term contains the overlap of $c$ and $b$ at the same $m$ and $k$, which is zero. At small pair momentum $Q$ that overlap is of order $Q$ in the massive bands, and $Q^2u(Q)\to0$. In the $m=0$ bands it is zero except for $-Q<k<0$, where electron and hole share a branch and it equals 1. Those pairs are even under the mirror, but their energy $vQ$ goes to zero, and their exchange coupling to a massive pair is of order $Q\,u(Q)\to0$. So the limit is safe. Exchange on the scale of the lattice and scattering between valleys are outside this model.

Now couple $m'=\pm1$ to $m=0$. In the $m=0$ bands $\theta$ is $0$ or $\pi$, so the cosine in $F$ becomes $\pm\cos\theta'$, with the sign set by the direction of $k$. The angles for $m'=1$ and $m'=-1$ are opposite and have the same cosine. Also $W_1=W_{-1}$. The metallic continuum is therefore driven by the sum

$$A_1(k')+A_{-1}(k').$$

The optical matrix element is $c^{\mathsf T}\sigma_zb=-\sin\theta$, which is opposite for $m=1$ and $m=-1$ and zero for $m=0$. The bright exciton thus has $A_{-1}=-A_1$, and the sum vanishes for every $k'$. Its dark partner has $A_{-1}=A_1$; there the two contributions add.

**Q:** So the symmetry protects one of the two excitons and leaves the other exposed?

**A:** Yes. I solved this equation for $m=0,\pm1$ at $\varepsilon=1$, with RPA screening that includes many massive subbands. The bright binding is 0.060 eV, which puts the exciton at $1.714-0.060=1.654$ eV, well inside the metallic continuum. This is below the effective-mass 0.081 eV; the fuller calculation changes the dispersion, the overlaps and the screening together and adds the coupling between $m=1$ and $m=-1$, and I have not separated their shares.

The dark partner, with its coupling to $m=0$ switched off, is bound by 0.066 eV. That it lies lower follows from the $W_2$ term, which links $m=1$ to $m=-1$. This term is attractive for equal amplitudes and enters with the opposite sign for opposite ones. Replacing the bright amplitudes by their absolute values gives a dark trial state that is no higher in energy. Doubling the momentum spacing moved either binding by less than about 0.004 eV.

Then I switched on the full coupling and let each state evolve for 20 fs. The probability of finding the pair in the $m=0$ bands was:

- bright exciton: $10^{-27}$, which is zero to rounding error;
- dark partner: 0.33;
- initially bright exciton, with an axial magnetic flux of 0.05 flux quantum: 0.21.

**Q:** What does the flux show?

**A:** It is a control. The flux replaces $m$ by $m+0.05$ in the energies and spinors; I kept the zero-flux screening. The mirror would now turn $m+0.05$ into $-m-0.05$, which is not an allowed value, so the symmetry is gone. Rotation symmetry remains. The decay opens, which shows that the mirror, not angular momentum alone, was closing it.

**Q:** Does the bright exciton in a real metallic tube then live forever?

**A:** No. The calculation contains single electron-hole pairs and nothing else. Two $m=0$ pairs are odd times odd, hence even, so the mirror does not forbid decay into two pairs. Lattice vibrations can also carry away the missing symmetry. The true state has a finite lifetime, which this model does not give.

The kind of tube matters as well. In an armchair tube the mirror keeps the axial wavenumber, and both Dirac points lie at zero angular momentum, so each valley maps onto itself. A chiral tube has no such mirror plane. In a zigzag metallic tube the Dirac points have opposite nonzero angular momenta and the mirror exchanges them. I claim the selection rule only for the armchair case. Static screening is a further approximation, since the metal's response takes time.

**Q:** Then I have to give up "metals cannot host bound excitons", but I may not replace it with "any attraction binds and symmetry forbids decay".

**A:** Right. Here a net attraction acts on a pair with a parabolic threshold, and that gives the binding. The mirror then keeps the bright state out of the single-pair continuum. A metal without both features needs its own argument. The numerical check below covers the binding and the decay separately.

## What the check program prints

The listing of the program is left out; the values it computed are these.

```
tube radius R: 7.0 angstrom
hbar v: 6.0 eV angstrom
half-gap Delta: 0.8571 eV
massive pair threshold 2 Delta: 1.7143 eV
coupling alpha: 2.3999 (dimensionless)
linear-band response times v: 1.273240 (dimensionless)
m=1 response / q^2, scaled: 0.21178 (dimensionless)
integrated attraction: 4.7124 eV angstrom
fraction within 10 R: 0.9467 (dimensionless)
tail / asymptotic law at 10000 R: 1.0170 (dimensionless)
effective-mass binding ceiling: 0.1322 eV
trial-state binding: 0.0783 eV
trial-state decay length: 26.92 angstrom
effective-mass binding, dielectric 1: 0.0812 eV
effective-mass binding, dielectric 2: 0.0643 eV
effective-mass binding, dielectric 4: 0.0469 eV
momentum-space check, dielectric 1: 0.0811 eV
net-repulsive well, energy floor: 0.07033 (scaled)
net-attractive well, energy: -0.01276 (scaled)
Bethe-Salpeter bright binding: 0.0598 eV
Bethe-Salpeter dark binding: 0.0663 eV
bright exciton energy: 1.6544 eV
largest linear-band current element / v: 1.2e-16
evolution time: 20.0 fs
bright leakage probability: 1.0e-27
dark leakage probability: 0.3335
axial flux: 0.05 flux quantum
initially bright leakage with flux: 0.2103
tests ok
```
